# Image-charge friction on a slow ion outside an ohmic metal, part 1

(Sections cited here and not found follow in the second part.)

## I. From surface charging to a drag force

Q: An ion in vacuum touches nothing. Above a flat metal it has an image charge, and the image pulls it straight toward the surface. I see an attraction. Where is the friction?

A: The image is a shorthand for real charge on the metal surface. When the ion moves, that charge must be rearranged, and the rearrangement takes a current. In a metal with finite conductivity the current produces heat. The energy has to come from whatever keeps the ion moving, or from the ion's own kinetic energy.

Q: That argues for a loss, not for a force law. Say what the metal is before you calculate anything.

A: The metal fills $z<0$, with vacuum above. The ion is a point charge $Q$ of fixed charge state at height $z=d$, and $\hat{\mathbf z}$ points out of the metal. I use SI units, because conductivity is then a natural input. The current obeys the local Ohm law $\mathbf J=\sigma\mathbf E$ up to the surface. Fields are quasi-static: at each instant they follow from the charges by Coulomb's law, without retardation or magnetic induction. The metal is thick, and apart from its conduction it has the permittivity of vacuum. Each of these assumptions has a price, which can be estimated once there are numbers.

Q: Then you need the charge throughout the metal as well as on its surface.

A: The interior stays neutral. Charge conservation, Ohm's law and Gauss's law give
$$\frac{\partial\rho}{\partial t}=-\nabla\cdot\mathbf J=-\sigma\nabla\cdot\mathbf E=-\frac{\sigma}{\varepsilon_0}\rho .$$
If $\rho$ is zero at the start, it remains zero. All induced charge therefore sits on the surface, with a density $s(x,y,t)$ per unit area. A thin box around a surface element receives the current $J_z$ from below and loses nothing to the vacuum above. Flow along the surface inside the box vanishes with the thickness of the box, since the conductivity is finite. Hence
$$\frac{\partial s}{\partial t}=J_z(0^-)=\sigma E_z(0^-).$$

Q: But $E_z$ at one point depends on the charge everywhere. You will get an integral equation.

A: Not for a flat surface. A charge element lying in the plane produces, at any other point of the plane, a field directed along the plane. It adds nothing to the normal component there. The normal field of the sheet is thus set by the local density. By symmetry it is opposite on the two sides, and by Gauss's law it jumps by $s/\varepsilon_0$, so just below the sheet it is $-s/(2\varepsilon_0)$.

The ion adds its own field. Let $R=\sqrt{\rho^2+d^2}$ be the distance from the ion to a surface point, with $\rho$ now the lateral distance. The vector from the ion to that point has the normal component $-d$, so the ion's normal field is $-Qd/(4\pi\varepsilon_0R^3)$. Together,
$$\frac{\partial s}{\partial t}=\sigma\left[-\frac{s}{2\varepsilon_0}-\frac{Qd}{4\pi\varepsilon_0R^3}\right].$$
Multiplication by $t_M=2\varepsilon_0/\sigma$ gives
$$t_M\frac{\partial s}{\partial t}+s=s_{\rm im},\qquad s_{\rm im}=-\frac{Qd}{2\pi R^3}. \tag{1}$$
Each surface point relaxes independently, with the same time $t_M$, toward a target that moves with the ion.

Q: You labelled the target "im". Show that it is the ordinary image distribution.

A: Setting $s=s_{\rm im}$ makes the bracket above vanish, so no current reaches the surface. Just above the plane the sheet's normal field is $+s_{\rm im}/(2\varepsilon_0)=-Qd/(4\pi\varepsilon_0R^3)$. A charge $-Q$ at the mirror point $z=-d$ gives the same normal field on the plane. In $z>0$ both potentials are harmonic and vanish at infinity, and they share the same normal derivative on the boundary. They are therefore equal there. The potential of a sheet is also symmetric in $z$, so below the plane the sheet acts like a charge $-Q$ located at the ion itself. That cancels the ion's field inside the metal.

Q: For a moving ion, then, the image is simply late?

A: It is an average over late images. Multiply (1) by $e^{t/t_M}/t_M$. The left side becomes the derivative of $s\,e^{t/t_M}$. Integrating from the distant past and writing the delay as $u=t-t'$ gives
$$s(t)=\int_0^\infty\frac{du}{t_M}\,e^{-u/t_M}\,s_{\rm im}(t-u). \tag{2}$$
The weights integrate to one, and the mean delay is $\int_0^\infty u\,e^{-u/t_M}du/t_M=t_M$.

Coulomb's law is linear, so above the metal the field of $s(t)$ is the weighted field of charges $-Q$ at the mirror points of past ion positions. Let $\mathbf D(u)$ run from the mirror point of time $t-u$ to the ion at time $t$. The force on the ion is
$$\mathbf F=-\frac{Q^2}{4\pi\varepsilon_0}\int_0^\infty\frac{du}{t_M}e^{-u/t_M}\frac{\mathbf D(u)}{|\mathbf D(u)|^3}. \tag{3}$$
Within the assumptions made so far, this does not require a slow ion. It does require that the past path lay above the surface.

Q: Now take the slow limit, and keep the signs visible.

A: Let the velocity be $\mathbf v=\mathbf v_\parallel+v_z\hat{\mathbf z}$, constant over a few $t_M$. A time $u$ ago the ion was displaced laterally by $-\mathbf v_\parallel u$ and had the height $d-v_zu$. Its mirror point was at depth $d-v_zu$. Therefore
$$\mathbf D=\mathbf v_\parallel u+(2d-v_zu)\hat{\mathbf z}.$$
To first order in velocity, $|\mathbf D|^2=4d^2-4dv_zu$, and so
$$\frac1{|\mathbf D|^3}=\frac1{8d^3}\left(1-\frac{v_zu}{d}\right)^{-3/2}\simeq\frac1{8d^3}\left(1+\frac{3v_zu}{2d}\right).$$
The lateral part of $\mathbf D/|\mathbf D|^3$ is $\mathbf v_\parallel u/(8d^3)$, because $\mathbf v_\parallel u$ is already first order. In the normal part two changes compete:
$$\frac{(2d-v_zu)(1+3v_zu/2d)}{8d^3}\simeq\frac{2d+3v_zu-v_zu}{8d^3}=\frac1{4d^2}+\frac{2v_zu}{8d^3}.$$
Averaging over the delay replaces $u$ by $t_M$:
$$\mathbf F\simeq-\frac{Q^2}{16\pi\varepsilon_0d^2}\hat{\mathbf z}-\frac{Q^2t_M}{32\pi\varepsilon_0d^3}\left(\mathbf v_\parallel+2v_z\hat{\mathbf z}\right).$$
The first term is the static image attraction. In the second, $t_M=2\varepsilon_0/\sigma$ removes $\varepsilon_0$. The friction force is
$$\mathbf F_{\rm fr}=-\eta_\parallel\mathbf v_\parallel-\eta_\perp v_z\hat{\mathbf z},$$
$$\eta_\parallel=\frac{Q^2}{16\pi\sigma d^3},\qquad \eta_\perp=\frac{Q^2}{8\pi\sigma d^3}=2\eta_\parallel. \tag{4}$$

Q: The 2 came out of an expansion. What does it mean?

A: Relative to its proper place, the image is displaced by a small vector. For sideways motion the displacement is across the line joining image and ion. The magnitude of the force is then unchanged to first order, and the force merely tilts. A Coulomb force $C/D^2$ tilted by a sideways shift $\delta$ acquires the component $(C/D^2)(\delta/D)=C\delta/D^3$. For normal motion the displacement is along the line, and the change is the derivative of $C/D^2$, of size $2C\delta/D^3$. The factor two belongs to the inverse-square force. The inverse cube has the same origin: one more power of $1/D$ than the force itself, with a delay $t_M$ that does not depend on $d$.

Q: A delayed image attracts. Could the normal term push the ion along instead of braking it?

A: Check both directions. During approach, $v_z<0$, the delayed images are deeper than the current mirror point. The attraction is weaker than the static one, and the difference points outward, against the motion. During retreat the delayed images are too shallow. The attraction is stronger, and the difference points inward, again against the motion.

Q: You dropped acceleration.

A: An acceleration $\mathbf a$ changes the displacement $\mathbf vu$ to $\mathbf vu-\mathbf au^2/2$. The average of $u^2$ is $2t_M^2$, so this contributes $-at_M^2$ beside the lag $vt_M$. It may be dropped when $at_M\ll v$. This holds without electron inertia; with a Drude collision time $\tau$, introduced in part II, the term becomes $at_M(\tau-t_M)$ and the condition is $a|\tau-t_M|\ll v$. The expansion itself requires
$$\lambda\equiv\frac{vt_M}{d}\ll1. \tag{5}$$

Q: Then a worse conductor gives more friction, without limit? As $\sigma\to0$ your coefficients diverge, yet an insulating half-space with vacuum permittivity should do nothing.

A: At fixed speed, lowering $\sigma$ raises $t_M$ until (5) fails. Formula (3) covers that case for parallel motion. With $w=u/t_M$, its drag is
$$F_{\rm drag}=\frac{Q^2}{4\pi\varepsilon_0d^2}\int_0^\infty e^{-w}\frac{\lambda w}{(4+\lambda^2w^2)^{3/2}}dw. \tag{6}$$
For $\lambda\gg1$ the integrand is concentrated at small $w$, where $e^{-w}\simeq1$. With $y=\lambda w$ the integral becomes $\lambda^{-1}\int_0^\infty y(4+y^2)^{-3/2}dy=1/(2\lambda)$. The drag is then proportional to $\sigma/v$ and vanishes with the conductivity. The ohmic law, with drag proportional to $v/\sigma$, is the opposite limit.

Q: You began with heat. If the force is right, the heat in the metal must match it. Can you calculate the heat without using the force?

A: Inside the metal, the sheet acts like charges $-Q$ at past positions of the ion itself. Together with the ion they form pairs: $+Q$ at the present position and $-Q$ at a position displaced by $-\mathbf vu$. After averaging, the leading field is that of a dipole
$$\mathbf p=Q\mathbf vt_M$$
centred on the ion. Its strength enters through
$$\frac{p}{4\pi\varepsilon_0}=\frac{Qv}{4\pi\varepsilon_0}\frac{2\varepsilon_0}{\sigma}=\frac{Qv}{2\pi\sigma}.$$
At distance $r$ from the dipole, and at angle $\gamma$ to its axis, the field obeys
$$E^2=\left(\frac{Qv}{2\pi\sigma}\right)^2\frac{1+3\cos^2\gamma}{r^6}.$$

Q: The singularity at the ion worries me.

A: It is in the vacuum, and the integral covers the metal alone. Measure the polar angle $\theta$ from the downward normal and set $c=\cos\theta$. A ray enters the metal at $r=d/c$. The radial integral is
$$\int_{d/c}^\infty\frac{r^2}{r^6}dr=\frac{c^3}{3d^3}.$$
For normal motion $\cos^2\gamma=c^2$. For parallel motion the azimuthal average of $\cos^2\gamma$ is $(1-c^2)/2$. The remaining angular integrals are
$$\int_0^1c^3(1+3c^2)dc=\frac14+\frac12=\frac34,$$
$$\int_0^1c^3\left(\frac52-\frac32c^2\right)dc=\frac58-\frac14=\frac38.$$
With the azimuthal factor $2\pi$, the parallel heating rate is
$$P_\parallel=\sigma\left(\frac{Qv}{2\pi\sigma}\right)^2\frac{2\pi}{3d^3}\frac38=\frac{Q^2v^2}{16\pi\sigma d^3}=\eta_\parallel v^2.$$
The normal rate has $3/4$ in place of $3/8$, so $P_\perp=\eta_\perp v^2$.

Q: For normal motion the field energy changes too. Why may you equate the heat with the friction power?

A: The change of the equilibrium field energy is already accounted for by the static image force. What remains is the extra energy due to $s$ differing from $s_{\rm im}$. At fixed ion position, the electrostatic energy is quadratic in $s$. Its first variation is the surface potential times the change of charge. With $s=s_{\rm im}$ that potential is zero, so the first variation vanishes. The excess energy is therefore quadratic in $s-s_{\rm im}\simeq-t_M\partial s_{\rm im}/\partial t$, which is proportional to $v$. At constant velocity the excess is of order $v^2$, and its rate of change, caused by the changing height, is of order $v^3$. The friction power is of order $v^2$ and must equal the heat at that order.

Q: How deep does the heating reach?

A: Replace the boundary distance $d$ in the radial integral by $d+h$, while leaving the dipole where it is. The integral scales as $(d+h)^{-3}$, so the fraction of heat released deeper than $h$ is $[d/(d+h)]^3$. Half of it is released within $h=(2^{1/3}-1)d\simeq0.26\,d$.

## II. Frequency response, a TaN film, and the limits of the law

Q: Restate what you are carrying over.

A: A charge $Q$ moves with speed $v$ at height $d$ above a metal of conductivity $\sigma$. Its surface charge relaxes in $t_M=2\varepsilon_0/\sigma$, and $\lambda=vt_M/d$ is small for a slow ion. The friction coefficients are $\eta_\parallel=Q^2/(16\pi\sigma d^3)$ and $\eta_\perp=2\eta_\parallel$. The force at general speed is an average over images delayed by $u$ with weight $e^{-u/t_M}/t_M$.

Q: Both your force and your heat used the sheet equation. I would like a road that avoids it.

A: Use a surface wave of potential, $e^{i(\mathbf k\cdot\boldsymbol\rho-\omega t)}$, with $k=|\mathbf k|$. The polarization that represents the current obeys $\partial\mathbf P/\partial t=\mathbf J$, so $\mathbf P=i\sigma\mathbf E/\omega$ and the relative permittivity is $\varepsilon=1+i\sigma/(\varepsilon_0\omega)$. Just above the metal the potential is $Ae^{kz}+Be^{-kz}$, where $A$ comes from the ion. Inside it is $Te^{kz}$. Continuity of the potential and of the normal displacement gives
$$A+B=T,\qquad A-B=\varepsilon T.$$
Adding them gives $T=2A/(1+\varepsilon)$. Then $B=T-A=-gA$, with
$$g=\frac{\varepsilon-1}{\varepsilon+1}=\frac{i\sigma/\varepsilon_0\omega}{2+i\sigma/\varepsilon_0\omega}=\frac1{1-i\omega t_M}. \tag{7}$$
This is the response of a quantity that relaxes in the time $t_M$.

Q: And the friction?

A: At the surface, the ion's Coulomb potential has the components $Qe^{-kd}/(2\varepsilon_0k)$. For parallel motion along $x$, a component seen by the metal has $\omega=k_xv$. The force $-Q\partial_x\phi$ from the reflected part is
$$F_x=\frac{Q^2}{2\varepsilon_0}\int\frac{d^2k}{4\pi^2}\frac{ik_x}{k}g(k_xv)e^{-2kd}.$$
The real part of $g$ is even in $k_x$ and drops out. For small frequency $\mathrm{Im}\,g\simeq k_xvt_M$, so
$$F_x=-\frac{Q^2vt_M}{8\pi^2\varepsilon_0}\int d^2k\frac{k_x^2}{k}e^{-2kd}=-\frac{Q^2vt_M}{8\pi^2\varepsilon_0}\,\frac{\pi}{4d^3}.$$
The last integral is $\pi\int_0^\infty k^2e^{-2kd}dk$. Inserting $t_M$ gives $-\eta_\parallel v$.

For an approach at speed $v$, the factor $e^{-kz(t)}$ grows as $e^{kvt}$. This means $\omega=ikv$ and $g=1/(1+kvt_M)$. The normal force is
$$F_z=-\frac{Q^2}{4\pi\varepsilon_0}\int_0^\infty k\,g\,e^{-2kd}dk.$$
With $g\simeq1-kvt_M$, its correction is $+Q^2vt_M/(16\pi\varepsilon_0d^3)=+\eta_\perp v$.

Delayed images and surface-wave matching give the same low-speed friction coefficients, and the heat released in the metal agrees with them. It remains to compare the two roads for faster ions, include electron inertia, put in numbers for a TaN film, and examine thermal noise and the limits of the law.
